# Projecting the Dresselhaus term on [001], [110] and [111] quantum wells

## Problem

In the cubic axes $x,y,z$ of a zinc-blende crystal, the bulk Dresselhaus term for conduction electrons is $H_D=\gamma\,\boldsymbol\sigma\cdot\mathbf b(\mathbf k)$, with

$$\mathbf b=\big(k_x(k_y^2-k_z^2),\;k_y(k_z^2-k_x^2),\;k_z(k_x^2-k_y^2)\big).$$

A quantum well confines the electrons along a unit vector $\mathbf n=\mathbf Z$. The lowest subband has a real, bound, normalized envelope $\psi(Z)$. The mass $m$ and $\gamma$ are the same in well and barriers. Use these right-handed frames:

- [001]: $\mathbf X=[100]$, $\mathbf Y=[010]$
- [110]: $\mathbf X=[\bar110]$, $\mathbf Y=[001]$
- [111]: $\mathbf X=[11\bar2]$, $\mathbf Y=[\bar110]$

(a) To first order in $\gamma$, find the spin-orbit field of each well. Identify the part linear in the in-plane wave vector and describe its direction.

(b) Find $\kappa=\langle k_Z^2\rangle$ for a square well of width $d$ and finite depth. Evaluate the spin splittings for $m=0.07$ electron masses, depth 300 meV, $d=10$ nm, $\gamma=0.02$ eV nm³ and $k=0.1$ nm⁻¹.

## Hints

1. Write $\mathbf k=\mathbf q+k_Z\mathbf n$ with $\mathbf q\perp\mathbf n$, and sort $\mathbf b$ by powers of $k_Z=-i\,d/dZ$.
2. For real $\psi$, the mean of an odd power of $k_Z$ is the integral of a total derivative.
3. Find the coefficient of $k_Z^2$ for general $\mathbf n$ before choosing a well.
4. In (b), use the matching condition to simplify both the norm and $\int\psi'^2dZ$.

## Solution

**Averaging over the subband.** At fixed $\mathbf q$ the lowest level is a spin doublet. First-order degenerate perturbation theory replaces each power of $k_Z$ by its mean in $\psi$. Boundary terms vanish for a bound state, so

$$\langle k_Z\rangle=-i\int\psi\psi'\,dZ=-\tfrac i2\big[\psi^2\big]=0,$$

$$\langle k_Z^3\rangle=i\int\psi\psi'''\,dZ=-i\int\psi'\psi''\,dZ=-\tfrac i2\big[\psi'^2\big]=0.$$

The second line uses the continuity of $\psi'$, which holds for finite steps and uniform mass. Neither line needs a symmetric well. The even power gives $\kappa=-\int\psi\psi''\,dZ=\int\psi'^2\,dZ$.

The projected Hamiltonian is therefore $\gamma\,\boldsymbol\sigma\cdot\mathbf f$ with $\mathbf f=\kappa\mathbf L+\mathbf b(\mathbf q)$. Here $\mathbf L$, the coefficient of $k_Z^2$, is linear in $\mathbf q$, and $\mathbf b(\mathbf q)$ is cubic. In $b_x$, a factor $k_Z^2$ comes either from the bracket alone or from $n_xk_Z$ times the cross terms of the bracket:

$$L_x=q_x(n_y^2-n_z^2)+2n_x(n_yq_y-n_zq_z),$$

and cyclically for $L_y,L_z$. Since $\boldsymbol\sigma\cdot\mathbf f$ is a scalar product, it may be written in the well frame with $\sigma_X=\boldsymbol\sigma\cdot\mathbf X$, and so on. Its eigenvalues are $\pm|\mathbf f|$, so the splitting is $2\gamma|\mathbf f|$. For $\gamma>0$ the lower state has its spin antiparallel to $\mathbf f$.

**[001].** With $\mathbf n=(0,0,1)$ and $\mathbf q=(k_X,k_Y,0)$, the formula gives $\mathbf L=(-k_X,k_Y,0)$, and $\mathbf b(\mathbf q)=(k_Xk_Y^2,-k_Yk_X^2,0)$. Hence

$$\mathbf f=\big(-k_X(\kappa-k_Y^2),\;k_Y(\kappa-k_X^2),\;0\big),$$

$$H_{\rm lin}=\gamma\kappa(-\sigma_Xk_X+\sigma_Yk_Y).$$

The field lies in the plane. Its linear part has the same magnitude for all directions of $\mathbf q$, but it is parallel or antiparallel to $\mathbf q$ along the cubic axes, whereas a Rashba field is perpendicular to $\mathbf q$.

**[110].** Now $\mathbf n=(1,1,0)/\sqrt2$ and $\mathbf q=(-k_X/\sqrt2,\;k_X/\sqrt2,\;k_Y)$. Then

$$L_x=-\frac{k_X}{2\sqrt2}+\frac{k_X}{\sqrt2}=\frac{k_X}{2\sqrt2},\qquad L_y=-\frac{k_X}{2\sqrt2}+\frac{k_X}{\sqrt2}=\frac{k_X}{2\sqrt2},\qquad L_z=0,$$

so $\mathbf L=\tfrac12k_X\mathbf Z$. For the cubic part, $b_x(\mathbf q)=b_y(\mathbf q)=\frac{k_X}{\sqrt2}\big(k_Y^2-\tfrac12k_X^2\big)$ and $b_z(\mathbf q)=0$, which also points along $\mathbf Z$. Thus

$$\mathbf f=\tfrac12k_X(\kappa-k_X^2+2k_Y^2)\,\mathbf Z,\qquad H_{\rm lin}=\tfrac12\gamma\kappa\,\sigma_Zk_X.$$

At first order the field is purely out of plane, and it vanishes for $\mathbf q$ along $\mathbf Y$.

**[111].** With $\mathbf n=(1,1,1)/\sqrt3$ the first term of $L_x$ vanishes, leaving

$$\mathbf L=\tfrac23(q_y-q_z,\;q_z-q_x,\;q_x-q_y)=\tfrac{2}{\sqrt3}\,\mathbf q\times\mathbf n.$$

Since $\mathbf X\times\mathbf Z=-\mathbf Y$ and $\mathbf Y\times\mathbf Z=\mathbf X$,

$$H_{\rm lin}=\frac{2\gamma\kappa}{\sqrt3}(\sigma_Xk_Y-\sigma_Yk_X),$$

which has the Rashba form. For the cubic part put $a=k_X/\sqrt6$ and $c=k_Y/\sqrt2$, so that $\mathbf q=(a-c,\;a+c,\;-2a)$ and

$$b_x=(a-c)\big[(a+c)^2-4a^2\big]=-3a^3+5a^2c-ac^2-c^3,$$

$$b_y=(a+c)\big[4a^2-(a-c)^2\big]=3a^3+5a^2c+ac^2-c^3,$$

$$b_z=-2a\big[(a-c)^2-(a+c)^2\big]=8a^2c.$$

Project on the frame, using $6a^2+2c^2=k_X^2+k_Y^2=k^2$:

$$b_X=\frac{b_x+b_y-2b_z}{\sqrt6}=-\frac{c(6a^2+2c^2)}{\sqrt6}=-\frac{k^2k_Y}{2\sqrt3},$$

$$b_Y=\frac{b_y-b_x}{\sqrt2}=\frac{a(6a^2+2c^2)}{\sqrt2}=\frac{k^2k_X}{2\sqrt3},$$

$$b_Z=\frac{b_x+b_y+b_z}{\sqrt3}=\frac{c(18a^2-2c^2)}{\sqrt3}=\frac{k_Y(3k_X^2-k_Y^2)}{\sqrt6}.$$

Adding $\kappa\mathbf L$ gives

$$\mathbf f=\left(\frac{(4\kappa-k^2)k_Y}{2\sqrt3},\;-\frac{(4\kappa-k^2)k_X}{2\sqrt3},\;\frac{k_Y(3k_X^2-k_Y^2)}{\sqrt6}\right).$$

**Mean $k_Z^2$ of the square well.** Inside, $\psi=A\cos q_0Z$. Outside, $\psi=AC\,e^{-\lambda(|Z|-d/2)}$ with $C=\cos(q_0d/2)$. Let $S=\sin(q_0d/2)$. Continuity of $\psi'$ gives $q_0S=\lambda C$, hence $C^2=q_0^2/(q_0^2+\lambda^2)$. The norm is

$$1=A^2\left[\frac d2+\frac{SC}{q_0}+\frac{C^2}{\lambda}\right]=A^2\left[\frac d2+C^2\,\frac{\lambda^2+q_0^2}{\lambda q_0^2}\right]=A^2\left[\frac d2+\frac1\lambda\right].$$

In the other integral the edge terms cancel, because $q_0SC=\lambda C^2$:

$$\kappa=A^2\left[\frac{q_0^2d}{2}-q_0SC+\lambda C^2\right]=\frac{q_0^2}{1+2/(\lambda d)}.$$

For hard walls $\lambda\to\infty$ and $q_0\to\pi/d$, so $\kappa\to(\pi/d)^2$.

**Numbers.** The matching condition gives $q_0=0.2465$ nm⁻¹ and $\lambda=0.7003$ nm⁻¹. Therefore

$$\kappa=\frac{0.06075}{1+2/7.003}=0.0473\ \text{nm}^{-2}.$$

This is 0.48 of the hard-wall value, 0.0987 nm⁻², so the hard-wall estimate would roughly double every linear coefficient. The coefficients are $\gamma\kappa=0.945$, $\gamma\kappa/2=0.473$ and $2\gamma\kappa/\sqrt3=1.091$ meV nm for [001], [110] and [111].

With $\mathbf q$ at 30° from $\mathbf X$, the splittings in µeV are:

| Well | Linear part | Full $\mathbf f$ | Diagonalized |
|---|---|---|---|
| [001] | 189.0 | 174.2 | 174.2 |
| [110] | 81.8 | 77.5 | 77.5 |
| [111] | 218.3 | 207.4 | 207.4 |

The last column comes from the numerical check, which diagonalizes the well with all powers of $k_Z$ retained.

Two separate conditions are involved. First order in $\gamma$ needs spin-orbit energies small against the subband gap, here 95 meV. Dropping the cubic part is justified in all three wells when $k^2\ll\kappa$; here $k^2/\kappa\approx0.21$, and the error depends on the well and on the direction of $\mathbf q$. For [110] with $\mathbf q$ along $\mathbf X$, the cubic part lowers the splitting by the factor $1-k^2/\kappa=0.79$, from 94.5 to 74.5 µeV.

## Variation 1: does the [110] spin stay out of plane beyond first order?

Collect the odd powers of $k_Z$ that averaged to zero. For [110] they are

$$\gamma\Big\{\sigma_X\big[-\tfrac12k_Z^3+(\tfrac12k_X^2+k_Y^2)k_Z\big]-2\sigma_Yk_Xk_Yk_Z\Big\}.$$

Let $P$ reverse $Z$, and let $M=P\sigma_Z$. The operator $M$ reverses $k_Z$, $\sigma_X$ and $\sigma_Y$, so it leaves these terms unchanged. It also preserves the $\sigma_Z$ terms, which are even in $k_Z$. If the well is symmetric, $M$ commutes with the whole Hamiltonian, and a nondegenerate eigenstate is an eigenstate of $M$. Then $\langle\sigma_X\rangle=\langle M\sigma_XM\rangle=-\langle\sigma_X\rangle=0$, and likewise $\langle\sigma_Y\rangle=0$. The argument makes no expansion in $\gamma$. It does assume a cutoff on $|k_Z|$, as any plane-wave diagonalization has: the term $-\tfrac12\gamma\sigma_Xk_Z^3$ overtakes the kinetic energy above $|k_Z|=\hbar^2/(m\gamma)\approx54$ nm⁻¹, far outside the range where the cubic form of $H_D$ applies, and without a cutoff the [110] spectrum is unbounded below.

Without mirror symmetry the argument fails. With the right half of the well raised by 50 meV, diagonalization at 30° gives an in-plane spin expectation of $1.1\times10^{-3}$. The first-order field has no in-plane component, so the tilt comes from an in-plane field of second order in $\gamma$. The tilt is the ratio of that field to the first-order one, so it is proportional to $\gamma$: halving $\gamma$ halves it. This small tilt belongs to the model, which has no Rashba term. A real asymmetric well also has an in-plane Rashba field already at first order. With the GaAs coefficient of about 5 e Å², a field of 50 kV/cm across this well gives an in-plane spin expectation near 0.5, against $7\times10^{-4}$ from the second-order Dresselhaus effect at the same field.

## Variation 2: can a Rashba term cancel the [111] field?

Add $\alpha(\sigma_Xk_Y-\sigma_Yk_X)$, holding $\kappa$ fixed. The choice $\alpha=-2\gamma\kappa/\sqrt3=-1.091$ meV nm removes the linear field for every direction of $\mathbf q$. The cubic part remains. With $\varphi$ the angle of $\mathbf q$ from $\mathbf X$, $k_Y(3k_X^2-k_Y^2)=k^3\sin3\varphi$, so the remaining splitting is

$$2\gamma k^3\sqrt{\tfrac1{12}+\tfrac16\sin^23\varphi}.$$

At $k=0.1$ nm⁻¹ this is 11.5 µeV at $\varphi=0$ and 20.0 µeV at 30°, in agreement with the diagonalization. Before cancellation the splittings were 206.7 and 207.4 µeV. A gate that supplies $\alpha$ also deforms $\psi$, so in a device $\kappa$ must be evaluated at the gate voltage used. For this well the correction is large. With the GaAs Rashba coefficient of about 5 e Å², $|\alpha|=1.09$ meV nm needs roughly 200 kV/cm, and that field across the well raises $\kappa$ by about 30%. The self-consistent field is near 300 kV/cm, a potential drop comparable to the well depth.

## Numbers as computed

```
mass = 0.07 electron masses; depth = 300 meV
width d = 10 nm; gamma = 0.02 eV nm^3
in-plane k = 0.1 nm^-1
hbar^2/(2m) = 0.54428 eV nm^2
inside wave number q0 = 0.24648 nm^-1
outside decay constant lambda = 0.70031 nm^-1
lowest level = 33.066 meV
gap to second level = 95.33 meV
kappa, formula = 0.047255 nm^-2
kappa, quadrature = 0.047255 nm^-2
kappa, plane waves = 0.047255 nm^-2
kappa, hard walls = 0.098696 nm^-2
ratio kappa / hard-wall value = 0.4788
[001] coefficient of kZ^3 in field (X,Y,Z) = [0.0, 0.0, 0.0]
[110] coefficient of kZ^3 in field (X,Y,Z) = [-0.5, 0.0, 0.0]
[111] coefficient of kZ^3 in field (X,Y,Z) = [0.0, 0.0, 0.0]
[001] linear coefficient: formula 0.9451, full slope 0.9451 meV nm
[110] linear coefficient: formula 0.4726, full slope 0.4725 meV nm
[111] linear coefficient: formula 1.0913, full slope 1.0913 meV nm
splittings in micro-eV: linear, first order in gamma, full
[001] angle  0 deg: 189.02, 189.02, 189.02
[001] angle 30 deg: 189.02, 174.24, 174.23
[001] angle 90 deg: 189.02, 189.02, 189.02
[110] angle  0 deg: 94.51, 74.51, 74.51
[110] angle 30 deg: 81.85, 77.52, 77.52
[110] angle 90 deg: 0.00, 0.00, 0.00
[111] angle  0 deg: 218.26, 206.72, 206.71
[111] angle 30 deg: 218.26, 207.36, 207.36
[111] angle 90 deg: 218.26, 207.36, 207.36
[001] lower-state <sigma> (X,Y,Z) at 30 deg = [0.8898, -0.4563, 0.0]
[110] lower-state <sigma> (X,Y,Z) at 30 deg = [0.0, 0.0, -1.0]
[111] lower-state <sigma> (X,Y,Z) at 30 deg = [-0.4984, 0.8633, -0.0788]
[001] relative deviation at gamma, gamma/2: 6.04e-07, 1.51e-07
[110] relative deviation at gamma, gamma/2: 1.03e-05, 2.57e-06
[111] relative deviation at gamma, gamma/2: 8.70e-07, 2.17e-07
asymmetric well: step 50 meV on right half, kappa = 0.052153 nm^-2
[110] in-plane <sigma>, asymmetric well = 1.10e-03
[110] splitting, asymmetric well: first order 86.00, full 86.00 micro-eV
[111] cancelling Rashba alpha = -1.0913 meV nm
[111] left after cancellation,  0 deg: cubic formula 11.547, full 11.547 micro-eV
[111] left after cancellation, 30 deg: cubic formula 20.000, full 20.000 micro-eV
[111] left after cancellation, 90 deg: cubic formula 20.000, full 20.000 micro-eV
```
